# Dividing a Fixed Pitch Between Wire Width and Spacing: a numerical check

```python
# Result under test: for wires at fixed pitch P = W + S, with resistance
# r = rho/(W*T) and capacitance c = eps*(2*W/H + 2*M*T/S) per length,
# r*c is least at W = S = P/2 and equals 2*rho*eps*(1/(T*H) + 4*M/P**2).
# W width, S spacing, T thickness, H distance to each plane, rho resistivity,
# eps permittivity, M weight of sidewall coupling. Lengths are in nm in the
# geometry functions; r, c and all circuit quantities are in SI units.
import numpy as np
from scipy.constants import epsilon_0, mu_0
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize, minimize_scalar
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import spsolve

NM = 1e-9
pitch, thickness, gap = 80.0, 80.0, 80.0
k_rel, rho = 3.0, 4.0e-8
eps = k_rel * epsilon_0


def resistance(width, t=thickness, resistivity=rho):
    return resistivity / (width * t * NM**2)


def capacitance(width, p=pitch, t=thickness, h=gap, miller=1.0,
                permittivity=eps):
    return permittivity * (2*width/h + 2*miller*t/(p-width))


def best_width(function, low, high):
    # Values are scaled by the midpoint value; the stopping test is on width alone.
    scale = function((low + high)/2)
    result = minimize_scalar(lambda w: function(w)/scale,
                             bounds=(low, high), method="bounded",
                             options={"xatol": 1e-7})
    assert result.success
    return result.x


# Minimise the defining product for varied geometries and coupling weights.
rng = np.random.default_rng(4)
for _ in range(30):
    p, t, h = rng.uniform(30, 300, 3)
    m = rng.uniform(0.3, 2.0)

    def product(w):
        return resistance(w, t) * capacitance(w, p, t, h, m)

    found = best_width(product, 0.02*p, 0.98*p)
    predicted = 2*rho*eps*(1/(t*h) + 4*m/p**2)/NM**2
    assert abs(found/p - 0.5) < 1e-4
    assert abs(product(found)/predicted - 1) < 1e-7

w0 = pitch/2
r0, c0 = resistance(w0), capacitance(w0)
rc0 = r0*c0
side_share = eps*2*thickness/(pitch-w0)/c0
for w in (20.0, 30.0, 50.0, 60.0):
    delta = w-w0
    penalty = side_share*delta**2/(pitch**2/4-delta**2)
    assert abs(resistance(w)*capacitance(w)/rc0 - 1 - penalty) < 1e-12


def field_capacitance(width, spacing, t, h, step):
    """Capacitance/eps from Laplace's equation; neighbours and planes at 0."""
    p = width + spacing
    nx, ny = round(2*p/step), round((t/2+h)/step)
    x, y = np.meshgrid(np.arange(nx+1)*step, np.arange(ny+1)*step,
                       indexing="ij")
    tiny = step*1e-6
    level = y <= t/2+tiny
    central = level & (x <= width/2+tiny)
    neighbour = level & ((abs(x-p) <= width/2+tiny)
                         | (x >= 2*p-width/2-tiny))
    fixed = (central | neighbour | (y >= ny*step-tiny)).ravel()
    index = np.arange(x.size).reshape(x.shape)
    wx = np.ones((nx, ny+1))
    wy = np.ones((nx+1, ny))
    wx[:, [0, -1]] = 0.5
    wy[[0, -1], :] = 0.5
    i = np.concatenate((index[:-1].ravel(), index[:, :-1].ravel()))
    j = np.concatenate((index[1:].ravel(), index[:, 1:].ravel()))
    weight = np.concatenate((wx.ravel(), wy.ravel()))
    links = coo_matrix((weight, (i, j)), shape=(x.size, x.size)).tocsr()
    links = links + links.T
    laplace = (diags(np.asarray(links.sum(axis=1)).ravel())-links).tocsr()
    phi = central.ravel().astype(float)
    free = np.flatnonzero(~fixed)
    held = np.flatnonzero(fixed)
    rows = laplace[free]
    phi[free] = spsolve(rows[:, free].tocsc(), -rows[:, held] @ phi[held])
    return 4*np.sum(weight*(phi[i]-phi[j])**2)


# Lengthening long faces isolates plate and sidewall terms from corner fields.
plate_slope = (field_capacitance(120, 20, 40, 20, 1)
               - field_capacitance(100, 20, 40, 20, 1))/20
side_slope = (field_capacitance(40, 20, 120, 20, 1)
              - field_capacitance(40, 20, 100, 20, 1))/20
assert abs(plate_slope/(2/20)-1) < 0.005
assert abs(side_slope/(2/20)-1) < 0.005


def ladder(total_r, total_c, driver_r, load_c, sections=300):
    g = sections/total_r
    matrix = np.zeros((sections+1, sections+1))
    for n in range(sections):
        matrix[n:n+2, n:n+2] += g*np.array([[1, -1], [-1, 1]])
    matrix[0, 0] += 1/driver_r
    caps = np.full(sections+1, total_c/sections)
    caps[[0, -1]] *= 0.5
    caps[-1] += load_c
    return matrix, caps


length = 100e-6
line_r, line_c = r0*length, c0*length
driver, load = 1000.0, 1e-15


def elmore(width):
    r_line = resistance(width)*length
    c_line = capacitance(width)*length
    return driver*(c_line+load) + r_line*(c_line/2+load)


matrix, caps = ladder(line_r, line_c, driver, load)
assert abs(np.linalg.solve(matrix, caps)[-1]/elmore(w0)-1) < 1e-8

# An ideal source holds node zero at the final voltage. All capacitance goes to
# fixed voltages, so neighbours are taken as quiet along their whole length.
# Resistive neighbours held at one end only would give a different delay.
matrix, caps = ladder(line_r, line_c, driver, 0.0)
root_c = np.sqrt(caps[1:])
rates, modes = eigh(matrix[1:, 1:]/np.outer(root_c, root_c))
amplitudes = modes[-1]/root_c[-1]*(modes.T @ root_c)
# Time is searched in units of total RC, since the root finder's default
# absolute tolerance is not small beside a delay of picoseconds in seconds.
total_rc = line_r*line_c
t50 = total_rc*brentq(
    lambda u: amplitudes @ np.exp(-rates*total_rc*u)-0.5, 0.1, 1.0)
odd = 2*np.arange(30)+1
signs = (-1.0)**np.arange(30)
t50_factor = brentq(lambda u: 4/np.pi*np.sum(
    signs/odd*np.exp(-(odd*np.pi/2)**2*u))-0.5, 0.1, 1.0)
assert abs(t50/(t50_factor*total_rc)-1) < 1e-4

# Joint optimum of wire width, repeater separation and repeater size.
unit_r, unit_in, unit_out = 1e4, 1e-16, 1e-16


def repeated_delay(z):
    """Elmore delay per length in ps/mm (1 s/m = 1e9 ps/mm)."""
    w = pitch/(1+np.exp(-z[0]))
    separation, size = np.exp(z[1])*1e-6, np.exp(z[2])
    r, c = resistance(w), capacitance(w)
    stage = (unit_r/size*(size*(unit_in+unit_out)+c*separation)
             + r*separation*(c*separation/2+size*unit_in))
    return stage/separation*1e9


joint = minimize(repeated_delay, [0.8, np.log(20), np.log(10)],
                 method="Nelder-Mead",
                 options={"xatol": 1e-7, "fatol": 1e-10,
                          "maxiter": 5000, "maxfev": 10000})
assert joint.success
sep_best = np.sqrt(2*unit_r*(unit_in+unit_out)/rc0)
size_best = np.sqrt(unit_r*c0/(r0*unit_in))
delay_best = np.sqrt(rc0)*(np.sqrt(2*unit_r*(unit_in+unit_out))
                           + 2*np.sqrt(unit_r*unit_in))*1e9
assert abs(1/(1+np.exp(-joint.x[0]))-0.5) < 1e-4
assert abs(np.exp(joint.x[1])*1e-6/sep_best-1) < 1e-4
assert abs(np.exp(joint.x[2])/size_best-1) < 1e-4
assert abs(joint.fun/delay_best-1) < 1e-8

# Omitted effects, using rough copper parameters. The size model makes all
# resistivity above bulk vary inversely with width. If part of it were set by
# the fixed thickness instead, the optimum would shift less.
rho_bulk, liner = 1.7e-8, 3.0
surface_part = (rho-rho_bulk)*w0
hot_rise = rho_bulk*0.0039*(378-300)


def rho_width(w):
    return rho_bulk+surface_part/w


def size_rc(w):
    return resistance(w, resistivity=rho_width(w))*capacitance(w)


def hot_rc(w):
    return resistance(w, resistivity=rho_width(w)+hot_rise)*capacitance(w)


def liner_rc(w):
    return rho/((w-2*liner)*(thickness-liner)*NM**2)*capacitance(w)


widths = np.arange(24.0, 69.0, 4.0)
solved = {}
for step in (2.0, 1.0):
    values = [field_capacitance(w, pitch-w, thickness, gap, step)
              for w in widths]
    solved[step] = CubicSpline(widths, eps*np.array(values))


def fringe_rc(w):
    return resistance(w)*solved[1.0](w)


def combined_rc(w):
    area = (w-2*liner)*(thickness-liner)*NM**2
    return rho_width(w)/area*solved[1.0](w)


w_coarse = best_width(lambda w: resistance(w)*solved[2.0](w), 24, 68)
w_fine = best_width(fringe_rc, 24, 68)
assert abs(w_coarse-w_fine) < 2.0
assert abs(solved[2.0](w0)/solved[1.0](w0)-1) < 0.04
w_driver = best_width(elmore, 5, 75)
assert w_driver < w0
assert best_width(size_rc, 24, 68) > w0
assert best_width(liner_rc, 24, 68) > w0
for function in (size_rc, hot_rc, liner_rc, fringe_rc, combined_rc):
    # A minimum at the end of the search range would not be an optimum.
    assert 25 < best_width(function, 24, 68) < 67

print(f"Pitch, thickness, plane gap: {pitch:.0f}, {thickness:.0f}, {gap:.0f} nm")
print(f"Relative permittivity: {k_rel:.1f}")
print(f"Resistivity: {rho*1e8:.1f} uohm cm")
print("W (nm), r (ohm/um), c (fF/um), rc (ns/mm2):")
for w in (20, 30, 40, 50, 60):
    r, c = resistance(w), capacitance(w)
    print(f"  {w:2d}  {r*1e-6:6.2f}  {c*1e9:.4f}  {r*c*1e3:.3f}")
print(f"Sidewall share of c at W=S: {side_share:.3f}")
print(f"rc penalty at W=50 nm: {100*(resistance(50)*capacitance(50)/rc0-1):.2f} %")
rc_m2 = r0*capacitance(w0, miller=2)
print(f"Minimum rc for M=2: {rc_m2*1e3:.3f} ns/mm2")
print(f"Field-solved plate slope / (2/H): {plate_slope*10:.4f}")
print(f"Field-solved sidewall slope / (2/S): {side_slope*10:.4f}")
print(f"Wire length: {length*1e6:.0f} um")
print(f"Total wire resistance: {line_r:.0f} ohm")
print(f"Total wire capacitance: {line_c*1e15:.2f} fF")
print(f"50% delay / total RC: {t50_factor:.4f}")
print(f"50% wire delay, neighbours at fixed voltage: {t50*1e12:.2f} ps")
print(f"Fixed driver and load: {driver:.0f} ohm, {load*1e15:.1f} fF")
print(f"Elmore delay at W=S: {elmore(w0)*1e12:.2f} ps")
print(f"Best W with fixed driver: {w_driver:.1f} nm")
print(f"Elmore delay at that W: {elmore(w_driver)*1e12:.2f} ps")
print(f"Unit repeater resistance: {unit_r/1000:.0f} kohm")
print(f"Unit input, output capacitance: {unit_in*1e15:.1f}, {unit_out*1e15:.1f} fF")
print(f"Best repeater separation: {sep_best*1e6:.1f} um")
print(f"Best repeater size: {size_best:.1f} units")
print(f"Best repeated Elmore delay: {delay_best:.1f} ps/mm")
print(f"Joint numerical best W: {pitch/(1+np.exp(-joint.x[0])):.3f} nm")
print(f"Bulk resistivity in size model: {rho_bulk*1e8:.1f} uohm cm")
print(f"Liner thickness: {liner:.1f} nm")
print("Changed optimum (nm), rc penalty for keeping W=S (%):")
for label, function in (("size resistivity", size_rc),
                        ("size at 378 K", hot_rc),
                        ("liner", liner_rc),
                        ("fringe field", fringe_rc),
                        ("size+liner+fringe", combined_rc)):
    w = best_width(function, 24, 68)
    print(f"  {label}: {w:.1f}, {100*(function(w0)/function(w)-1):.2f}")
print(f"Fringe optimum on 2 nm grid: {w_coarse:.1f} nm")
print(f"Solved c at W=S, 2 nm grid: {solved[2.0](w0)*1e9:.4f} fF/um")
print(f"Solved c at W=S, 1 nm grid: {solved[1.0](w0)*1e9:.4f} fF/um")
print(f"Combined-model rc at W=S, finer grid: {combined_rc(w0)*1e3:.3f} ns/mm2")
print(f"Resistivity rise, 300 to 378 K: {100*hot_rise/rho:.1f} %")
omega = 2*np.pi*10e9
inductance = mu_0*eps/c0
# This estimate uses the plate-formula capacitance, without edge fields, and
# leaves out the magnetic field inside the metal.
print(f"Plate-formula external inductive/resistive impedance at 10 GHz: {omega*inductance/r0:.5f}")
print(f"Skin depth at 10 GHz: {np.sqrt(2*rho/(omega*mu_0))*1e9:.0f} nm")
w_all = best_width(combined_rc, 24, 68)
voltage = 0.7
print(f"Voltage for dielectric field: {voltage:.1f} V")
print(f"Mean field at W=S: {voltage/((pitch-w0)*NM)*1e-8:.3f} MV/cm")
print(f"Mean field at combined optimum: {voltage/((pitch-w_all)*NM)*1e-8:.3f} MV/cm")
print("checks complete")
```

Running it gives:

```
Pitch, thickness, plane gap: 80, 80, 80 nm
Relative permittivity: 3.0
Resistivity: 4.0 uohm cm
W (nm), r (ohm/um), c (fF/um), rc (ns/mm2):
  20   25.00  0.0841  2.103
  30   16.67  0.1049  1.749
  40   12.50  0.1328  1.660
  50   10.00  0.1749  1.749
  60    8.33  0.2523  2.103
Sidewall share of c at W=S: 0.800
rc penalty at W=50 nm: 5.33 %
Minimum rc for M=2: 2.988 ns/mm2
Field-solved plate slope / (2/H): 1.0000
Field-solved sidewall slope / (2/S): 1.0000
Wire length: 100 um
Total wire resistance: 1250 ohm
Total wire capacitance: 13.28 fF
50% delay / total RC: 0.3787
50% wire delay, neighbours at fixed voltage: 6.29 ps
Fixed driver and load: 1000 ohm, 1.0 fF
Elmore delay at W=S: 23.83 ps
Best W with fixed driver: 26.5 nm
Elmore delay at that W: 21.74 ps
Unit repeater resistance: 10 kohm
Unit input, output capacitance: 0.1, 0.1 fF
Best repeater separation: 49.1 um
Best repeater size: 32.6 units
Best repeated Elmore delay: 163.0 ps/mm
Joint numerical best W: 40.000 nm
Bulk resistivity in size model: 1.7 uohm cm
Liner thickness: 3.0 nm
Changed optimum (nm), rc penalty for keeping W=S (%):
  size resistivity: 49.7, 7.28
  size at 378 K: 48.9, 5.81
  liner: 43.6, 0.80
  fringe field: 45.5, 1.61
  size+liner+fringe: 54.5, 19.61
Fringe optimum on 2 nm grid: 45.4 nm
Solved c at W=S, 2 nm grid: 0.1898 fF/um
Solved c at W=S, 1 nm grid: 0.1895 fF/um
Combined-model rc at W=S, finer grid: 2.895 ns/mm2
Resistivity rise, 300 to 378 K: 12.9 %
Plate-formula external inductive/resistive impedance at 10 GHz: 0.00126
Skin depth at 10 GHz: 1007 nm
Voltage for dielectric field: 0.7 V
Mean field at W=S: 0.175 MV/cm
Mean field at combined optimum: 0.274 MV/cm
checks complete
```
